# Appendix: Current-driven motion of a domain wall in the $q$–$\varphi$ model

A current through a magnetic track displaces a domain wall by spin transfer. This appendix derives the velocity of steady motion, the drift velocity $u_W$ at which steady motion ends, the mean velocity beyond it, and the intrinsic threshold $u_c$ of a wall driven by the adiabatic torque alone.

## 1. Premises and conventions

**Geometry.** The film has its easy axis along its normal $\mathbf e_3$. The in-plane unit vectors $\mathbf e_1,\mathbf e_2$ satisfy $\mathbf e_1\times\mathbf e_2=\mathbf e_3$. The magnetization is $M_s\mathbf m$ with constant $M_s$ and

$$\mathbf m=\sin\theta\cos\varphi\,\mathbf e_1+\sin\theta\sin\varphi\,\mathbf e_2+\cos\theta\,\mathbf e_3 .$$

It varies only with the coordinate $x$ along the track and with time $t$.

**Energy.** The energy per unit cross-section is

$$E=\int\left[A\left(\theta_x^2+\sin^2\theta\,\varphi_x^2\right)+K\sin^2\theta+K_d\sin^2\theta\sin^2\varphi\right]dx ,\tag{1}$$

where subscripts $x$ and $t$ denote derivatives and $A,K,K_d>0$. The last term makes $\mathbf e_1$ the preferred in-plane direction inside the wall. Its anisotropy field is $H_K=2K_d/(\mu_0M_s)$. Magnetostatic energy enters through the local constants $K$ and $K_d$. There is no applied field, no pinning, no thermal noise, no chiral exchange and no spin-orbit torque.

**Dynamics.** With $\gamma=g\mu_B/\hbar>0$ and damping $\alpha>0$, the Landau–Lifshitz–Gilbert equation with spin-transfer torques reads

$$\mathbf m_t=-\gamma\mu_0\,\mathbf m\times\mathbf H+\alpha\,\mathbf m\times\mathbf m_t-u\,\mathbf m_x+\beta u\,\mathbf m\times\mathbf m_x .\tag{2}$$

The effective field is defined by $\delta E=-\mu_0M_s\int\mathbf H\cdot\delta\mathbf m\,dx$. The coefficient $\beta\ge0$ defines the strength of the nonadiabatic torque.

**Drift velocity.** Let electrons flow towards $+x$ and let $j>0$ be $e$ times their flux, so that the conventional current density is $-j$ along $x$. Conduction electrons with polarization $P>0$ and the same $g$ as the magnetization carry moments aligned with $\mathbf m$. Their moment flux is $(g\mu_BPj/2e)\,\mathbf m$. With uniform $P$ and $j$, the moment delivered per volume and time is minus the divergence of this flux, $-(g\mu_BPj/2e)\,\mathbf m_x$. Division by $M_s$ gives the term $-u\,\mathbf m_x$ of (2), with

$$u=\frac{g\mu_BPj}{2eM_s}.\tag{3}$$

**Wall shape.** The wall keeps a rigid profile of fixed width parameter $\Delta=\sqrt{A/K}$ and a spatially uniform angle $\varphi(t)$:

$$\theta(x,t)=2\arctan\exp\left(\frac{x-q(t)}{\Delta}\right).\tag{4}$$

The two dynamical variables are the position $q$ and the angle $\varphi$.

## 2. The equation of motion in polar components

Let $\mathbf e_\theta$ and $\mathbf e_\varphi$ be the unit vectors of increasing $\theta$ and $\varphi$. Any derivative of $\mathbf m$ has the form

$$\mathbf m_t=\theta_t\,\mathbf e_\theta+\sin\theta\,\varphi_t\,\mathbf e_\varphi ,$$

and likewise for $x$. The cross products are $\mathbf m\times\mathbf e_\theta=\mathbf e_\varphi$ and $\mathbf m\times\mathbf e_\varphi=-\mathbf e_\theta$. Since $\varphi_x=0$, the two components of (2) are

$$\theta_t+u\,\theta_x=\gamma\mu_0H_\varphi-\alpha\sin\theta\,\dot\varphi ,\tag{5}$$

$$\sin\theta\,\dot\varphi=-\gamma\mu_0H_\theta+\alpha\,\theta_t+\beta u\,\theta_x .\tag{6}$$

The field components follow from $\delta\mathbf m=\delta\theta\,\mathbf e_\theta+\sin\theta\,\delta\varphi\,\mathbf e_\varphi$:

$$H_\theta=-\frac{1}{\mu_0M_s}\frac{\delta E}{\delta\theta},\qquad H_\varphi=-\frac{1}{\mu_0M_s\sin\theta}\frac{\delta E}{\delta\varphi}.$$

For uniform $\varphi$ the variation of (1) gives

$$\frac{\delta E}{\delta\varphi}=K_d\sin^2\theta\sin2\varphi,\qquad
\frac{\delta E}{\delta\theta}=-2A\theta_{xx}+2\left(K+K_d\sin^2\varphi\right)\sin\theta\cos\theta .$$

The profile (4) satisfies

$$\theta_x=\frac{\sin\theta}{\Delta},\qquad \theta_{xx}=\frac{\sin\theta\cos\theta}{\Delta^2},\qquad \theta_t=-\dot q\,\frac{\sin\theta}{\Delta}.\tag{7}$$

Because $A/\Delta^2=K$, the exchange term cancels the uniaxial term in $\delta E/\delta\theta$. What remains is

$$H_\varphi=-\tfrac12H_K\sin\theta\sin2\varphi,\qquad H_\theta=-H_K\sin^2\varphi\,\sin\theta\cos\theta .\tag{8}$$

## 3. Reduction to two collective equations

**First equation.** Insert (7) and (8) into (5). Every term contains the factor $\sin\theta$, which cancels at each $x$:

$$-\frac{\dot q-u}{\Delta}=-\frac{\gamma\mu_0H_K}{2}\sin2\varphi-\alpha\dot\varphi .$$

Define the velocity

$$v_K=\tfrac12\gamma\mu_0H_K\Delta .$$

Multiplication by $-\Delta$ then gives

$$\dot q-\alpha\Delta\dot\varphi=u+v_K\sin2\varphi .\tag{9}$$

**Second equation.** In (6) the field $H_\theta$ has a different dependence on $x$ from the other terms, so a rigid profile cannot satisfy (6) at every point when $\sin\varphi\ne0$. A displacement $\delta q$ of the wall changes the profile by $\delta\theta=-\theta_x\,\delta q$. The collective-coordinate premise is that (6) holds in its projection on this displacement, that is, after multiplication by $\theta_x$ and integration over $x$. Since $\theta$ runs from $0$ to $\pi$, the required integrals are

$$\int\sin\theta\,\theta_x\,dx=\int_0^\pi\sin\theta\,d\theta=2,\qquad
\int\sin\theta\cos\theta\,\theta_x\,dx=\int_0^\pi\sin\theta\cos\theta\,d\theta=0 .$$

The second integral removes $H_\theta$. The first multiplies all remaining terms, which leaves $\dot\varphi=(-\alpha\dot q+\beta u)/\Delta$, or

$$\alpha\dot q+\Delta\dot\varphi=\beta u .\tag{10}$$

**Solved form.** Adding $\alpha$ times (10) to (9) eliminates $\dot\varphi$. Subtracting $\alpha$ times (9) from (10) eliminates $\dot q$. The results are

$$(1+\alpha^2)\,\dot q=(1+\alpha\beta)\,u+v_K\sin2\varphi ,\tag{11}$$

$$(1+\alpha^2)\,\Delta\dot\varphi=(\beta-\alpha)\,u-\alpha v_K\sin2\varphi .\tag{12}$$

**Symmetries.** Equations (9) and (10) are unchanged when $u$, $q$ and $\varphi$ all change sign, so reversing the electron flow reverses the motion. It therefore suffices to treat $u>0$. For a wall in which $\theta$ falls from $\pi$ to $0$, one has $\theta_x=-\sin\theta/\Delta$. The same steps again give (9) and (10), with $\varphi$ replaced by $-\varphi$. Both kinds of wall thus obey the same velocity law and move in the same direction.

## 4. Steady motion and the Walker limit

In steady motion $\varphi$ is constant. Equation (10) with $\dot\varphi=0$ gives at once

$$v=\dot q=\frac{\beta}{\alpha}\,u .\tag{13}$$

The angle must satisfy (12) with $\dot\varphi=0$:

$$\sin2\varphi_*=\frac{(\beta-\alpha)\,u}{\alpha v_K}.\tag{14}$$

A real solution requires the right-hand side to have modulus at most 1. For $\beta\ne\alpha$ this means $u\le u_W$, where

$$u_W=\frac{\alpha v_K}{|\beta-\alpha|}=\frac{\alpha\gamma\mu_0H_K\Delta}{2\,|\beta-\alpha|}.\tag{15}$$

This is the Walker limit for current drive.

**Stability.** A small deviation $\delta\varphi$ from $\varphi_*$ obeys the linearized form of (12),

$$\delta\dot\varphi=-\frac{2\alpha v_K\cos2\varphi_*}{(1+\alpha^2)\Delta}\,\delta\varphi .$$

For $u<u_W$, equation (14) has one solution with $\cos2\varphi_*>0$ and one with $\cos2\varphi_*<0$ in each interval of length $\pi$. The first is stable and the second unstable. Since (12) is a first-order equation for one angle, every initial angle other than an unstable solution evolves to a stable one, and the wall reaches the velocity (13).

**Equal coefficients.** If $\beta=\alpha$, equation (14) reads $\sin2\varphi_*=0$ for every $u$. Within the model there is then no Walker limit, and the steady velocity is $v=u$.

## 5. Precessional regime

Let $\beta\ne\alpha$ and $u>u_W$. The right-hand side of (12) then has no zero and keeps the sign $\sigma=\mathrm{sgn}(\beta-\alpha)$. The angle turns monotonically. Since (11) and (12) depend on $\varphi$ through $\sin2\varphi$, the velocity repeats after the time $T$ in which $\varphi$ changes by $\sigma\pi$.

**Period.** Set $a=|\beta-\alpha|\,u$ and $b=\alpha v_K$, so that $a>b>0$. Separation of variables in (12) gives

$$T=(1+\alpha^2)\,\Delta\int_0^\pi\frac{d\varphi}{a-b\sin2\varphi}.$$

For $\sigma=-1$ the denominator is first $a+b\sin2\varphi$. The shift $\varphi\to\varphi+\pi/2$ brings it to the form shown without changing the integral over a full period.

With $\psi=2\varphi$ the integral is half of that of $1/(a-b\sin\psi)$ over an interval of length $2\pi$, which may be taken as $-\pi<\psi<\pi$. The substitution $\zeta=\tan(\psi/2)$ has $d\psi=2\,d\zeta/(1+\zeta^2)$ and $\sin\psi=2\zeta/(1+\zeta^2)$. Completing the square gives

$$\frac12\int_{-\infty}^{\infty}\frac{2\,d\zeta}{a(1+\zeta^2)-2b\zeta}
=\frac1a\int_{-\infty}^{\infty}\frac{d\zeta}{(\zeta-b/a)^2+(a^2-b^2)/a^2}
=\frac{\pi}{\sqrt{a^2-b^2}} .$$

By (15), $b=|\beta-\alpha|\,u_W$. Therefore

$$T=\frac{\pi(1+\alpha^2)\,\Delta}{|\beta-\alpha|\sqrt{u^2-u_W^2}} .\tag{16}$$

**Mean velocity.** The mean of $\dot\varphi$ over one period is $\sigma\pi/T$. Averaging (10) gives $\alpha\bar v=\beta u-\Delta\sigma\pi/T$. With (16) and $\sigma|\beta-\alpha|=\beta-\alpha$,

$$\bar v=\frac{\beta}{\alpha}\,u-\frac{\beta-\alpha}{\alpha(1+\alpha^2)}\sqrt{u^2-u_W^2}\,,\qquad u\ge u_W .\tag{17}$$

At $u=u_W$ this joins the steady law (13) continuously. Above $u_W$ the mean velocity lies above the line $(\beta/\alpha)u$ if $\beta<\alpha$ and below it if $\beta>\alpha$.

**Far above the limit.** The coefficients of $u$ combine as

$$\frac{\beta}{\alpha}-\frac{\beta-\alpha}{\alpha(1+\alpha^2)}=\frac{\beta+\alpha^2\beta-\beta+\alpha}{\alpha(1+\alpha^2)}=\frac{1+\alpha\beta}{1+\alpha^2}.$$

Using $u-\sqrt{u^2-u_W^2}=u_W^2/(u+\sqrt{u^2-u_W^2})$, equation (17) becomes

$$\bar v=\frac{1+\alpha\beta}{1+\alpha^2}\,u+\frac{\beta-\alpha}{\alpha(1+\alpha^2)}\,\frac{u_W^2}{u+\sqrt{u^2-u_W^2}} .\tag{18}$$

The second term vanishes as $u/u_W\to\infty$ at fixed $u_W$. Hence

$$\bar v\to\frac{1+\alpha\beta}{1+\alpha^2}\,u .\tag{19}$$

The anisotropy torque in (11) then averages to zero.

## 6. Intrinsic threshold for $\beta=0$

With the adiabatic torque alone, (13) gives $v=0$: the steady state is a wall at rest. It exists up to the value of (15) at $\beta=0$,

$$u_c=v_K=\tfrac12\gamma\mu_0H_K\Delta .\tag{20}$$

The damping has cancelled, and no pinning was assumed. The threshold is therefore intrinsic: it stems from the in-plane anisotropy of the wall.

Below $u_c$ the wall moves only while its angle adjusts. Equation (10) with $\beta=0$ makes $\alpha q+\Delta\varphi$ constant. A wall that starts with $\varphi=0$ turns to the nearest stable angle, $\varphi_*=-\tfrac12\arcsin(u/u_c)$, and stops after the displacement

$$\delta q=-\frac{\Delta\varphi_*}{\alpha}=\frac{\Delta}{2\alpha}\arcsin\frac{u}{u_c}.$$

Above $u_c$ the angle turns without end, and (17) reduces to

$$\bar v=\frac{\sqrt{u^2-u_c^2}}{1+\alpha^2}.\tag{21}$$

Sustained displacement under the adiabatic torque thus requires $u>u_c$ and is accompanied by precession of the wall angle.

## 7. Illustration: a model Mn$_4$N film in the precessional regime

Consider a track patterned from an epitaxial Mn$_4$N film and represented by the model of Section 1. The electron flow corresponds to $j=$ 10¹¹ A/m². All parameters in the following table are assumed, so the results are those of the model film.

| Assumed parameter | Value |
|---|---|
| $g$ factor | 2 |
| Magnetization $M_s$ | 10⁵ A/m |
| Polarization $P$ | 0.6 |
| Width parameter $\Delta$ | 10 nm |
| In-plane anisotropy field $\mu_0H_K$ | 10 mT |
| Damping $\alpha$ | 0.1 |
| Nonadiabatic coefficient $\beta$ | 0.05 |

**Regime.** Equation (3) gives $u=$ 34.7 m/s. The anisotropy velocity is $v_K=$ 8.79 m/s, and (15) gives $u_W=$ 17.6 m/s. The ratio $u/u_W=$ 1.97 exceeds 1, so the wall precesses. By (3), the Walker limit corresponds to $j=$ 5.06 × 10¹⁰ A/m².

**Velocity.** Equation (17) gives the mean velocity $\bar v=$ 32.2 m/s. The line $(\beta/\alpha)u$, continued beyond its range, would give 17.4 m/s. The limiting law (19) would give 34.6 m/s, and the mean velocity lies 6.85 % below that value.

**Oscillation.** By (16) the velocity repeats after $T=$ 21.2 ns, during which the wall advances by $\bar vT=$ 0.682 µm. As $\sin2\varphi$ runs between $-1$ and $1$, equation (11) makes the instantaneous velocity oscillate between 25.9 and 43.3 m/s. The wall moves forward throughout the cycle.

**Intrinsic threshold.** If $\beta$ were zero with the other parameters unchanged, the threshold (20) would be $u_c=$ 8.79 m/s. The applied $u$ exceeds it, and (21) would give a mean velocity of 33.3 m/s.